# Closed-system boundary conditions and state count in contact block reduction

## What the setting does

Contact block reduction obtains the transmission of an open device from eigenstates of the same device with its leads removed. Two settings control it: the boundary condition that closes the device at the contacts, and the number $M$ of eigenstates kept. With all states kept, both closures derived below give the same answer. With a truncated spectrum they differ. For a chain with a single mode:

- **Neumann closure** (zero slope at the contacts) has an error that falls as $1/M$, with an $M$ that settles to a fixed value as the mesh is refined.
- **Dirichlet closure** (zero wavefunction just outside the contacts) needs nearly the whole band of a fine mesh. At fixed $M$ its transmission vanishes as $a^4$ with the mesh spacing $a$, except in narrow resonances near the kept levels.
- **A static correction**, costing one linear solve, improves these errors to $M^{-3}$ and $M^{-1}$ respectively.

The convergence is thus algebraic: few states suffice for moderate accuracy, but high accuracy needs many. In a wire, $M$ in these powers stands for the number of kept states belonging to each open mode, which on a fine mesh grows only as the square root of the total number kept.

The model is a one-band effective-mass Hamiltonian on a square mesh, with coherent linear-response transport, flat semi-infinite leads and no bound states. The hopping energy is $-t$, with $t=\hbar^2/(2ma^2)$.

## Removing the leads

Let $H$ be the device Hamiltonian cut out of the infinite mesh. Its end columns keep their full on-site energy, so $H$ describes a device whose wavefunction is zero one site outside: the Dirichlet closure. The end columns form the contact set $C$.

In a lead, transverse mode $\chi_m$ with threshold $\varepsilon_m$ varies as $\lambda_m^j$ along the columns $j$. The lead equation gives

$$E-\varepsilon_m=2t-t(\lambda_m+\lambda_m^{-1})=2t(1-\cos k_ma),\qquad \lambda_m=e^{ik_ma}.$$

An open mode has real $k_m$ and moves outward; a closed mode has $|\lambda_m|<1$ and decays outward.

At the last device column $N$ the Schrödinger equation reads $[(E-H)\psi]_N+t\psi_{N+1}=0$. An outgoing wave has $\psi_{N+1}=\lambda_m\psi_N$ in each mode, so the lead acts as an added term in $H$:

$$\Sigma_m=-t\lambda_m,\qquad \Gamma_m=i(\Sigma_m-\Sigma_m^*)=2t\sin k_ma .$$

For closed modes $\Sigma_m$ is real and $\Gamma_m=0$.

On the left, send in mode $n$ with unit amplitude at column 0. Its components are $\psi_0=1+r$ and $\psi_1=\lambda_n+r/\lambda_n$. Eliminating $r=\lambda_n\psi_1-\lambda_n^2$ gives $\psi_0=\lambda_n\psi_1+(1-\lambda_n^2)$. The first part is the self-energy and the second is a source:

$$(E-H-\Sigma)\psi=-t(1-\lambda_n^2)\chi_n=i\Gamma_n\lambda_n\chi_n ,$$

because $1-\lambda_n^2=-2i\lambda_n\sin k_na$. With $G=(E-H-\Sigma)^{-1}$ the scattering state is $\psi=i\Gamma_n\lambda_nG\chi_n$.

A wave of amplitude $A$ in mode $m$ carries the current $\Gamma_m|A|^2/\hbar$. Dividing transmitted by incident current and summing over modes gives

$$T=\sum_{mn}\Gamma_m\Gamma_n|G_{Rm,Ln}|^2 .$$

Only the contact block of $G$ enters.

## From closed eigenstates to the open device

Close the device with any Hermitian term $K$ acting on $C$. Since

$$E-H-\Sigma=E-(H+K)-(\Sigma-K),$$

the open problem is unchanged if the self-energy becomes $\Sigma_K=\Sigma-K$. A Hermitian $K$ also leaves $\Gamma$ unchanged. Let $|\alpha\rangle$, $\epsilon_\alpha$ be the eigenpairs of $H+K$, and

$$g(E)=\sum_\alpha\frac{|\alpha\rangle\langle\alpha|}{E-\epsilon_\alpha}.$$

Then $G^{-1}=g^{-1}-\Sigma_K$. Multiplying by $g$ on the left and $G$ on the right gives $G=g+g\Sigma_KG$; the opposite order gives $G=g+G\Sigma_Kg$. As $\Sigma_K$ acts only on $C$, the contact block of the first equation closes on itself, and so does the device-to-contact block of the second:

$$G_C=(1-g_C\Sigma_K)^{-1}g_C,\qquad G_{DC}=g_{DC}(1-\Sigma_Kg_C)^{-1}.$$

The matrix to invert has the size of the contacts, whatever the size of the device. The first block gives transmission, the second the wavefunctions and density.

If $E$ meets a closed level, $g_C$ diverges but the open result has a limit. For one level of contact weight $w$, $G_C=w/(E-\epsilon-w\Sigma_K)$, which is finite at $E=\epsilon$ when $w\Sigma_K\neq0$. A state with no weight on $C$ is bound: it does not affect $G_C$, and its charge must be added separately.

**Neumann closure** is $K=-t$ on the contact sites. The first row of a chain then reads $(2t-t)\psi_1-t\psi_2=t(\psi_1-\psi_2)$, as if $\psi_0=\psi_1$: zero slope half a cell outside. Its self-energy is

$$\Sigma_N=t(1-\lambda)\simeq-itka\qquad(ka\ll1),$$

smaller than the Dirichlet value $-t\lambda$ by a factor of order $ka$.

## What truncation leaves out

Take one mode and an empty chain of $N$ sites. States far above both $E$ and the device potential resemble those of this chain, so it describes the omitted part. Write $\delta g$ for the full minus the truncated $g$ at one contact site, and neglect $E$ against the omitted energies $\epsilon=2t(1-\cos\theta)=4t\sin^2(\theta/2)$. Let $\theta$ in the results be the band phase halfway between the last kept and the first omitted state.

**Dirichlet.** The states are $\sqrt{2/(N+1)}\,\sin j\theta_n$ with $\theta_n=n\pi/(N+1)$. Their weight on site 1 is $2\sin^2\theta_n/(N+1)$, and $\sin^2\theta_n/(1-\cos\theta_n)=1+\cos\theta_n$. Replacing the sum by an integral with spacing $\pi/(N+1)$,

$$t\,\delta g=-\frac1\pi\int_\theta^\pi(1+\cos\theta')\,d\theta'=-\mu,\qquad \mu=1-\frac{\theta+\sin\theta}{\pi}.$$

**Neumann.** The states are $\sqrt{2/N}\cos[(j-\tfrac12)\theta_n]$ with $\theta_n=n\pi/N$ and contact weight $(2/N)\cos^2(\theta_n/2)$ for $n>0$. Hence

$$t\,\delta g=-\frac1{2\pi}\int_\theta^\pi\cot^2\frac{\theta'}2\,d\theta'=-\frac{2\cot(\theta/2)-(\pi-\theta)}{2\pi}\simeq-\frac{2}{\pi\theta}\quad(\theta\ll1).$$

The integral uses $\cot^2=\csc^2-1$.

These laws were tested on a 60 nm chain with $\hbar^2/2m=0.5687$ eV nm², 2000 sites and a 40 meV Gaussian barrier. At $E=40$ meV with $M=80$, a direct linear solve minus the retained sum gives $-4.616$ for Neumann, against $-4.611$ from the law, and $-0.9199$ for Dirichlet, against $-0.9196$. The Neumann tail is the larger number. What counts is how it enters the open problem.

## Why the closures behave differently

**Neumann adds a small length.** Written with $H+K$, the equation at the first site is $[(E-H-K)\psi]_1=t(\psi_1-\psi_0)$. The right side is $ta\psi'$, where $\psi'$ is the slope at the contact. With the other contact at zero slope, $\psi_1=t g_{11}a\,\psi'$: the closed resolvent gives the ratio of value to slope. Truncation replaces $g$ by $g-\delta g$ and so adds to this ratio the length

$$\ell_M=-ta\,\delta g\simeq\frac{2}{\pi q_M},\qquad q_M=\frac\theta a\simeq\frac{M\pi}{L}.$$

Multiplying by the wavenumber gives the dimensionless error

$$|\Sigma_N\delta g|\simeq k\ell_M=\frac{2k}{\pi q_M}\simeq\frac{2kL}{\pi^2M}.$$

The mesh spacing has dropped out. The element of $g$ that joins the two contacts has a smaller tail: successive states alternate in relative sign there, so their sum is of order $M^{-2}$. As $T$ is a smooth function of $g_C$, its error is generally of first order in $k\ell_M$, hence $1/M$; it is smaller where the first derivative happens to vanish.

**Dirichlet adds a barrier.** Here $[(E-H)\psi]_1=-t\psi_0$, so with the far end held at zero $\psi_1=-tg_{11}\psi_0$. A smooth wave has $\psi_1\simeq(1+a\beta)\psi_0$, where $\beta=\psi'/\psi$ at the contact. Therefore $tg_{11}\simeq-(1+a\beta)$, and

$$1-g_{11}\Sigma=1+tg_{11}\lambda\simeq1-(1+a\beta)(1+ika)\simeq-a(\beta+ik).$$

The physical information is a remainder of order $a$ after two numbers close to one cancel. Truncation changes $tg_{11}$ by $+\mu$, which replaces $\beta$ by $\beta-\mu/a$. A repulsive delta potential produces the same jump in slope, so the missing states act as a spurious barrier of strength $\mu/a$ at each contact. Unless $|\beta|$ is much larger than $k$, it is harmless only if $\mu\ll ka$.

Near the top of the band put $\theta=\pi-\delta$. Then $\mu=(\delta-\sin\delta)/\pi\simeq\delta^3/(6\pi)$, and the condition becomes

$$\delta^3\ll6\pi ka .$$

The fraction of states that may be dropped, $\delta/\pi$, shrinks as $a^{1/3}$, while the total number grows as $1/a$.

**Fixed $M$ on a finer mesh.** For low Dirichlet states $\sin^2\theta_n\simeq(q_na)^2$, so the contact weight is about $(2a/L)(q_na)^2\propto a^3$, and $g_{RL}\propto a^3$. Since $t\propto a^{-2}$, $g_C\Sigma\propto a$ becomes negligible against one at any energy away from the kept levels, and $G_{RL}\to g_{RL}$. With $\Gamma\simeq2tka\propto a^{-1}$,

$$T\simeq\Gamma^2|g_{RL}|^2\propto a^{-2}a^6=a^4 .$$

Close to each kept level a resonance survives. From the one-level form $w/(E-\epsilon-w\Sigma)$, it lies below the level by about $tw\propto a$ and has a width of order $w\Gamma\propto a^2$. For $M=12$ on the chain above, the two peaks between 20 and 60 meV reach $T=0.99$ and 0.98 on meshes of 1000 to 4000 sites.

**Near a threshold.** As a mode opens, $k\to0$. The Neumann measure $k\ell_M$ then goes to zero, whereas the Dirichlet measure $\mu/(ka)$ diverges. Both measures compare the truncation error with $k$ alone. Once $k$ is well below $|\beta|$, the relative error in $T$ levels off for Dirichlet closure instead of diverging; for Neumann closure a small relative error remains, from the tail of the element of $g$ that joins the contacts. On a coarse mesh with $ka$ of order one, the advantage of Neumann closure is smaller, because $\Sigma_N$ is no longer small compared with $t$.

## The static correction

The omitted states lie far above $E$, so their sum hardly depends on energy. Evaluate it once, at a reference energy $E_r$:

$$g_C(E)\simeq g_C^{(M)}(E)+\left[g_C(E_r)-g_C^{(M)}(E_r)\right].$$

The superscript marks the sum over kept states. The full $g_C(E_r)$ comes from a linear solve with one right-hand side per contact site. An $E_r$ below the closed spectrum avoids poles.

For each omitted state the remaining error is its weight times

$$\frac1{E-\epsilon}-\frac1{E_r-\epsilon}=\frac{E_r-E}{(E-\epsilon)(E_r-\epsilon)}\simeq-\frac{E-E_r}{\epsilon^2}.$$

Define $\kappa^2=2m(E-E_r)/\hbar^2$, so that $(E-E_r)/t=\kappa^2a^2$, and use $\epsilon\simeq ta^2q^2$ with level spacing $\pi/L$ in $q$. The Neumann weight is $2a/L$ and the Dirichlet weight $(2a/L)q^2a^2$. Their sums give

$$t\,\delta g_N\simeq-\frac{2\kappa^2}{\pi a}\int_{q_M}^\infty\frac{dq}{q^4}=-\frac{2\kappa^2}{3\pi a q_M^3},\qquad t\,\delta g_D\simeq-\frac{2\kappa^2a}{\pi}\int_{q_M}^\infty\frac{dq}{q^2}=-\frac{2\kappa^2a}{\pi q_M}.$$

Multiplying the first by $ka$, and comparing the second with $ka$, gives the error measures

$$\text{Neumann: }\frac{2k\kappa^2}{3\pi q_M^3},\qquad \text{Dirichlet: }\frac{2\kappa^2}{\pi kq_M}.$$

Both are free of $a$. Restoring the static tail cures the mesh dependence of Dirichlet closure, which identifies that tail as the cause.

## Reading the chain results

The errors below are absolute errors in $T$, the largest of nine energies from 20 to 60 meV, relative to direct recursion of the wavefunction on the same mesh. The reference energy is $-20$ meV.

At 40 meV, $k=\sqrt{0.040/0.5687}=0.265$ nm⁻¹. For $M=60$, $q_M\simeq60\pi/60=3.14$ nm⁻¹, so $k\ell_M=2(0.265)/(3.14\pi)=0.054$. The measured Neumann error is 0.035, and 0.016 at $M=120$. With the static correction, $\kappa^2=0.060/0.5687=0.106$ nm⁻² gives the measure $1.9\times10^{-4}$; the error is $1.6\times10^{-4}$. Between $M=60$ and 120 the errors fall as $M^{-1.11}$ and $M^{-3.06}$. Corrected Dirichlet falls as $M^{-1.10}$.

To hold the error below 0.02, Neumann closure needs 91 states on a 1000-site mesh and 101 on a 2000-site mesh. Dirichlet closure needs 935 and 1895. At those points $\delta\simeq65\pi/1000=0.20$ and $105\pi/2000=0.165$, and the ratio $\delta^3/(6\pi ka)$ is about 0.03 on both meshes, as the cubic condition implies. With the static correction the counts are 13 on both meshes for Neumann, and 120 and 138 for Dirichlet. These two meshes have not yet reached the fine-mesh limit: on 8000 sites the counts are 111 for plain Neumann, 13 for corrected Neumann and 158 for corrected Dirichlet.

At $M=12$, halving $a$ lowers the Dirichlet transmission at 40 meV from $1.16\times10^{-6}$ to $6.9\times10^{-8}$; the median exponent over the nine energies is 4.06. The correct transmission at 40 meV is 0.60.

## Two misleading convergence checks

**Current conservation.** For any Hermitian truncated $g_C$, invertible or approached as a limit of invertible ones,

$$G-G^\dagger=G\left[(G^\dagger)^{-1}-G^{-1}\right]G^\dagger=G(\Sigma-\Sigma^\dagger)G^\dagger=-iG\Gamma G^\dagger .$$

Let $X=\Gamma^{1/2}G\Gamma^{1/2}$ and $S=-1+iX$, taken between open modes. Inserting $\psi=i\Gamma_n\lambda_nG\chi_n$ into the reflected amplitude $\lambda_m\psi_{1,m}-\lambda_n^2\delta_{mn}$ and the transmitted amplitude $\lambda_m\psi_{N,m}$, and multiplying by $\sqrt{\Gamma_m/\Gamma_n}$ to normalise to unit current, gives $\lambda_m\lambda_nS_{mn}$. So $S$ is the scattering matrix up to phases. Then $SS^\dagger=1-i(X-X^\dagger)+XX^\dagger$, and the identity gives $-i(X-X^\dagger)=-XX^\dagger$, so $SS^\dagger=1$. Reflection and transmission add up correctly at every $M$. In the wire below, Dirichlet closure with 60 states is unitary to $4\times10^{-16}$ at 40 meV, yet gives $T=0.69$ instead of 0.81.

**Doubling $M$ once.** On the 2000-site chain the Dirichlet error is 0.92 at both $M=60$ and $M=120$. An unchanged result can be a plateau far from the answer.

## A wire with two open modes

The second example is 60 nm long and 30 nm wide, with two off-centre 80 meV Gaussian scatterers. At $a=1.2$ nm it has 1200 states and a contact block of 48. Modes open at 6.2, 24.8 and 55.5 meV, so two are open in the window from 30 to 54 meV. The reference solves explicitly for all reflected and transmitted amplitudes; with all states kept, both closures agree with it to better than $10^{-13}$.

With 60 states (5 %), the largest error in $T$ is 0.035 for Neumann and 0.77 for Dirichlet. The static correction reduces these to 0.005 and 0.039. The density must be checked separately: with 120 states and no correction, for the first mode incident at 40 meV, its root-mean-square error relative to the density's own norm is 4 % for Neumann and 72 % for Dirichlet.

With half the states, the Dirichlet error is only $5.5\times10^{-4}$, far better than the chain suggests. In an empty wire the reason is the ordering by energy. The two-dimensional band is $8t$ wide, and half its states lie below $4t$. Each transverse mode spans only $4t$, starting at its threshold, so half the spectrum already contains nearly all states of the low modes.

Halving $a$ at fixed $M=60$ lowers the mean Dirichlet transmission from 0.51 to 0.055, while the reference mean stays near 0.72. The largest Neumann error rises from 0.035 to 0.056. Most of this rise follows from the finite-$\theta$ tail. Counting states by area, $M\simeq LWq_M^2/4\pi$ with width $W$, gives $q_M\simeq0.65$ nm⁻¹. The length $-ta\,\delta g$ is then 0.48 nm on the coarse mesh, 0.71 nm on the fine one and 0.98 nm in the continuum. A coarse mesh therefore understates the Neumann truncation error.

## Neglected effects in a GaAs wire

The mass, 0.067 electron masses, is that of GaAs. The width, the Fermi energy of 40 meV and the smooth scatterers are model choices. This Fermi energy corresponds to a two-dimensional density $k^2/2\pi$ of about $1.1\times10^{12}$ cm⁻², which is high for a split-gate structure. At 40 meV, $T=0.811$ and the conductance is $0.811\times77.48=63$ µS. These values are not converged in the mesh: $a=0.6$ nm gives $T=0.820$ and 63.5 µS, and $a=0.3$ nm gives $T=0.822$ and 63.7 µS. The values of $T$ that follow are for $a=1.2$ nm; they also rise by about 0.01 on refinement, except the 77 K average, which stays at 0.64. Thermal averaging leaves 0.811 at 4.2 K but gives 0.64 at 77 K. Nonparabolicity, estimated with a rough gap of 1.5 eV as a uniform energy shift of about 0.9 meV, gives $T=0.76$; letting the shift follow the local kinetic energy $E-V$ gives 0.77. The model omits self-consistent charging: a Coulomb energy on the scale of the device length, 1.9 meV, applied as a uniform energy shift in device and leads alike, would move $T$ to 0.91 or 0.72, depending on its sign. This is the largest of the estimated corrections at 4.2 K, but only a rough guide, since real charging changes the potential unevenly inside the device. For a rough cold mobility of $10^5$ cm²/Vs the mean free path $\hbar k\mu/e$ is about 1.7 µm, so neglecting further large-angle scattering within 60 nm is reasonable. The mobility says little about small-angle scattering, and it does not test the separate assumption of phase coherence. For 8000 cm²/Vs, roughly the room-temperature value, it is 140 nm, and scattering within 60 nm cannot be neglected.

## Choosing the settings

1. Use Neumann closure when $ka\ll1$ for the open modes. Place the contacts where the flat potential of the leads begins. The closed modes need not have decayed there, provided their self-energies are kept.
2. Choose $M$ from the highest kept energy $\epsilon_M$. Without correction, a target $\eta$ for $k\ell_M$ requires $\epsilon_M/E\simeq(2/\pi\eta)^2$, about 160 for $\eta=0.05$. With several modes, measure both energies from the mode's threshold.
3. Add the static correction if one linear solve is affordable. The requirement becomes $\epsilon_M/E\simeq[2\kappa^2/(3\pi k^2\eta)]^{2/3}$, about 10 for $\eta=0.01$ and $\kappa^2/k^2=1.5$.
4. If only Dirichlet states are available, use the correction or, on a fine mesh, nearly the full spectrum of the open modes.
5. Increase $M$ several times, and repeat on a finer mesh. Check the density separately if it feeds a self-consistent potential.

The numerical output lists the remaining energies and state counts.

## Values computed for the example and the checks

```
hbar^2/2m = 0.5687 eV nm^2 (mass 0.067); E_ref = -20 meV
CHAIN: length 60 nm, barrier 40 meV at 24 nm, sigma 4 nm
energies 20 to 60 meV, 9 points; T at 40 meV = 0.6026
meshes: 1000 sites (a=0.060 nm), 2000 sites (a=0.030 nm)
t*missing g, M=80: Neumann -4.6163 (law -4.6112), Dirichlet -0.9199 (law -0.9196)
t*missing g, M=1000: Neumann -0.0684 (law -0.0684), Dirichlet -0.1817 (law -0.1817)
Neumann: states for error<0.02: 91 coarse, 101 fine; order M 60-120: 1.11
Dirichlet: states for error<0.02: 935 coarse, 1895 fine; order M 60-120: 0.00
Neumann+static: states for error<0.02: 13 coarse, 13 fine; order M 60-120: 3.06
Dirichlet+static: states for error<0.02: 120 coarse, 138 fine; order M 60-120: 1.10
Neumann: max|dT| fine chain, M=60: 3.52e-02, M=120: 1.63e-02
Dirichlet: max|dT| fine chain, M=60: 9.24e-01, M=120: 9.24e-01
Neumann+static: max|dT| fine chain, M=60: 1.57e-04, M=120: 1.88e-05
Dirichlet+static: max|dT| fine chain, M=60: 5.02e-02, M=120: 2.35e-02
Dirichlet, M=12: T ~ a^4.06; T(40 meV) = 1.16e-06 coarse, 6.90e-08 fine
WIRE: 60 x 30 nm, a = 1.2 nm, 1200 states, contact block 48
scatterers 80 meV, sigma 5 nm, at ((20.0, 10.0), (40.0, 19.0)) nm
mode thresholds (meV): [ 6.23 24.81 55.46]
energies (meV): [30. 33. 36. 39. 42. 45. 48. 51. 54.]
T by wave matching: [0.8229 0.9379 0.9764 0.865  0.7112 0.6044 0.5406 0.4999 0.4709]
max |dT|: M, % kept, Neumann, Dirichlet, Neumann+static, Dirichlet+static
   30    2.5 6.35e-02 8.61e-01 2.05e-02 8.63e-02
   60    5.0 3.53e-02 7.68e-01 4.84e-03 3.86e-02
  120   10.0 1.55e-02 4.20e-01 1.35e-03 2.30e-02
  240   20.0 4.94e-03 1.96e-01 2.85e-04 7.58e-03
  600   50.0 9.87e-06 5.50e-04 4.34e-07 2.31e-05
 1200  100.0 2.33e-14 4.86e-14 2.18e-14 3.16e-14
unitarity defect, Dirichlet M=60, 40 meV: 4.4e-16; its T = 0.6862
density error, M=120: Neumann 4.00 %, Dirichlet 72.39 %
Neumann, M=60: mean T 0.7248 (a=1.2 nm), 0.7322 (0.6 nm); max|dT| at 0.6 nm 0.056
Dirichlet, M=60: mean T 0.5079 (a=1.2 nm), 0.0552 (0.6 nm); max|dT| at 0.6 nm 0.930
mean T by wave matching: 0.7144 (1.2 nm), 0.7163 (0.6 nm)
At 40 meV: T = 0.8111, conductance = 62.84 uS (2e^2/h = 77.481 uS)
mesh: T at a=0.6 nm = 0.8197
thermal average of T: 0.8114 at 4.2 K, 0.6392 at 77 K
nonparabolic shift 0.93 meV (gap 1.5 eV): T = 0.7623
Coulomb scale 1.86 meV (eps_r 12.9): T = 0.9087 (down), 0.7175 (up)
cold: mobility 100000 cm2/Vs, mean free path 1746 nm, length/path 0.034
room: mobility 8000 cm2/Vs, mean free path 140 nm, length/path 0.430
```
